# Stability of pp-RPA for repulsion and its Cooper instability for attraction: a program that tests the result

```python
# pp-RPA: M z = w W z, M = [[A,B],[B^+,C]] = D + V, W = diag(+1 pp, -1 hh),
# D = +-(eps_p+eps_q-2mu) > 0, V = <pq||rs> on pp+hh pairs, Omega = w + 2 mu.
# Tested: V >= inf v(r); v >= 0 gives M > 0, real separated roots, Ec <= 0.
# Pairing model M = D - g u u^T: 1/g = F(Omega); two roots merge at 1/g_c = min F
# in the gap and turn complex (w = +-i Gamma if symmetric; d = level spacing across the gap).
import itertools
import numpy as np
from scipy.linalg import expm, eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import digamma, erf, erfc
from scipy.constants import physical_constants
from pyscf import gto, scf, mp
scf.hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]
comb = lambda s, k=2: list(itertools.combinations(s, k))
lowest = lambda X: np.linalg.eigvalsh(X)[0]

def pair_block(anti, pairs):
    p, q = np.array(pairs).T
    return anti[p[:, None], q[:, None], p[None], q[None]]

def rpa(eps, anti, no, mu, lam=1.0):
    pp, hh = comb(range(no, len(eps))), comb(range(no))
    W = np.array([1.0]*len(pp) + [-1.0]*len(hh))
    s = np.array([eps[p] + eps[q] for p, q in pp + hh])
    return np.diag(W*(s - 2*mu)) + lam*pair_block(anti, pp + hh), W, pp, hh

def herm_roots(M, W):
    L = np.linalg.cholesky(M)
    return np.linalg.eigvalsh(L.conj().T @ (W[:, None]*L))

def ecorr(M, W):
    w = herm_roots(M, W)
    return -w[w < 0].sum() - np.diag(M)[W < 0].sum().real

# ---- Fock space, random complex interaction: M, W and the energy Hessian
rng = np.random.default_rng(1)
n, no, mu = 7, 3, 0.1
c = []
for p in range(n):
    m = np.eye(1)
    for q in range(n):
        m = np.kron(m, np.diag([1., -1.]) if q < p else
                    (np.array([[0., 1.], [0., 0.]]) if q == p else np.eye(2)))
    c.append(m)
allp = comb(range(n))
R = rng.normal(size=(21, 21)) + 1j*rng.normal(size=(21, 21))
R = 0.2*(R + R.conj().T)
anti = np.zeros((n,)*4, complex)
for x, (p, q) in enumerate(allp):
    for y, (r, s) in enumerate(allp):
        anti[p, q, r, s] = anti[q, p, s, r] = R[x, y]
        anti[q, p, r, s] = anti[p, q, s, r] = -R[x, y]
eps = np.array([-1.7, -1.1, -0.6, 0.5, 0.9, 1.4, 2.0])
h = np.diag(eps - mu) - np.einsum('piqi->pq', anti[:, :no, :, :no])
P = {pq: c[pq[0]].T @ c[pq[1]].T for pq in allp}
H = sum(h[p, q]*(c[p].T @ c[q]) for p in range(n) for q in range(n))
H = H + sum(R[x, y]*(P[a] @ P[b].T) for x, a in enumerate(allp) for y, b in enumerate(allp))
ref = np.zeros(2**n); ref[0] = 1
for i in range(no):
    ref = c[i].T @ ref
assert max(abs(ref @ H @ c[a].T @ c[i] @ ref) for a in range(no, n) for i in range(no)) < 1e-12
M, W, pp, hh = rpa(eps, anti, no, mu)
O = [P[x] for x in pp] + [-P[x] for x in hh]
cm = lambda X, Y: X @ Y - Y @ X
HO = [cm(H, o) for o in O]
Mf = np.array([[ref @ cm(o.T, k) @ ref for k in HO] for o in O])
Wf = np.array([[ref @ cm(o.T, k) @ ref for k in O] for o in O])
assert abs(Mf - M).max() < 1e-11 and abs(Wf - np.diag(W)).max() < 1e-12
z = rng.normal(size=9) + 1j*rng.normal(size=9); z /= np.linalg.norm(z)
Q = sum(a*o for a, o in zip(z, O)); t = 1e-3
psi = expm(t*(Q - Q.conj().T)) @ ref
fd = ((psi.conj() @ H @ psi).real - (ref @ H @ ref).real)/t**2
assert abs(fd - (z.conj() @ M @ z).real) < 1e-4   # O(t^2) remainder
print(f"Fock test (model units): [E(t)-E0]/t^2 = {fd:.5f}, z+Mz = {(z.conj()@M@z).real:.5f}")

# ---- N atom, UHF/cc-pVDZ
mol = gto.M(atom='N 0 0 0', basis='cc-pvdz', spin=3, verbose=0)
mf = scf.UHF(mol); mf.conv_tol = 1e-11; mf.kernel(); assert mf.converged
occ = np.concatenate(mf.mo_occ) > 0.5
order = np.concatenate([np.where(occ)[0], np.where(~occ)[0]])
eps = np.concatenate(mf.mo_energy)[order]
Cs = np.hstack(mf.mo_coeff)[:, order]
spin = np.repeat([0, 1], mol.nao)[order]
same = (spin[:, None] == spin[None]).astype(float)
no = int(occ.sum()); nv = len(eps) - no

def chem(omega=None):
    if omega is None:
        ao = mol.intor('int2e')
    else:
        with mol.with_range_coulomb(omega):
            ao = mol.intor('int2e')
    e = np.einsum('pqrs,pi,qj,rk,sl->ijkl', ao, Cs, Cs, Cs, Cs, optimize=True)
    return e*same[:, :, None, None]*same[None, None]

def antisym(e):
    ph = e.transpose(0, 2, 1, 3)
    return ph - ph.transpose(0, 1, 3, 2)

coul = chem(); anti = antisym(coul)
top = np.sort(eps[:no])[-2:].sum(); bot = np.sort(eps[no:])[:2].sum()
mu = (top + bot)/4
assert top < bot
for lam in (50.0, 10.0, 1.0):
    M, W, pp, hh = rpa(eps, anti, no, mu, lam)
    assert lowest(M) >= bot - 2*mu - 1e-9
    M0 = rpa(eps, anti, no, 0.7, lam)[0]          # mu far outside the pair gap
    w, Z = np.linalg.eig(W[:, None]*M0)
    nrm = np.einsum('pk,p,pk->k', Z.conj(), W, Z).real
    Om = w.real + 1.4
    assert abs(w.imag).max() < 1e-7 and (nrm > 0).sum() == len(pp)
    assert abs(np.sort(Om) - herm_roots(M, W) - 2*mu).max() < 1e-7
    assert Om[nrm > 0].min() >= bot and Om[nrm < 0].max() <= top
    ec = ecorr(M, W)
    assert ec < 0 and abs(ec - 0.5*(abs(herm_roots(M, W)).sum() - np.trace(M))) < 1e-8
    print(f"N, V x {lam:g}: min eig M = {lowest(M):.5f}, Omega+min = {Om[nrm>0].min():.5f}, "
          f"Omega-max = {Om[nrm<0].max():.5f}, Ec = {ec:.6f} Ha")
vmin = lowest(pair_block(anti, pp + hh)); assert vmin > -1e-10
o, v = slice(0, no), slice(no, None)
den = eps[o, None, None, None] + eps[None, o, None, None] - eps[None, None, v, None] - eps[None, None, None, v]
oovv, oooo, vvvv = anti[o, o, v, v], anti[o, o, o, o], np.ascontiguousarray(anti[v, v, v, v])
T = oovv/den
for it in range(300):
    I = 0.5*oooo + 0.25*np.einsum('klcd,ijcd->klij', oovv, T, optimize=True)
    new = (oovv + 0.5*np.einsum('abcd,ijcd->ijab', vvvv, T, optimize=True)
           + np.einsum('klij,klab->ijab', I, T, optimize=True))/den
    err = abs(new - T).max(); T = 0.7*new + 0.3*T
    if err < 1e-11:
        break
eccd = 0.25*np.sum(oovv*T)
tn = np.linalg.norm(np.array([[T[i, j, a-no, b-no] for a, b in pp] for i, j in hh]), 2)
assert abs(eccd - ec) < 1e-8 and tn < 1
emp2 = mp.UMP2(mf).kernel()[0]; lam = 0.01
e2 = sum(ecorr(*rpa(eps, anti, no, mu, s*lam)[:2]) for s in (1, -1))/(2*lam**2)
assert abs(e2 - emp2) < 1e-5                       # O(lam^2) remainder
print(f"N: E_UHF = {mf.e_tot:.6f} Ha, pp pairs {len(pp)}, hh pairs {len(hh)}")
print(f"N: max hh pair = {top:.5f}, min pp pair = {bot:.5f}, 2mu = {2*mu:.5f} Ha")
print(f"N: min D = {bot-2*mu:.5f}, min eig V = {vmin:.5f} Ha, |T| = {tn:.4f}")
print(f"N: Ec ppRPA = {ec:.6f} Ha = {ec*EV:.3f} eV, ladder-CCD = {eccd:.6f} Ha")
print(f"N: second order = {e2:.6f}, UMP2 = {emp2:.6f} Ha")
print(f"N: -Omega-max = {-Om[nrm<0].max()*EV:.2f} eV")
# vA = [2erf(r/2)-erf(3r/4)]/r: >= 0 in r, indefinite in k
# vB = [1-2erf(r)+erf(r/sqrt2)]/r: >= 0 in k, indefinite in r
r = np.linspace(1e-3, 30, 5000)
assert (2*erf(0.5*r) - erf(0.75*r)).min() > 0
vB = minimize_scalar(lambda x: (2*erfc(x) - erfc(x/2**0.5))/x, bounds=(0.5, 5), method='bounded')
res = {}
for name, e in (('vA', 2*chem(0.5) - chem(0.75)), ('vB', coul - 2*chem(1.0) + chem(2**-0.5))):
    res[name] = (lowest(pair_block(antisym(e), pp + hh)), lowest(e[o, v, o, v].reshape(no*nv, -1)))
    print(f"{name}: min eig <pq||rs> = {res[name][0]:.2e}, min eig (ia|jb) = {res[name][1]:.2e} Ha")
assert res['vA'][0] > -1e-10 and res['vA'][1] < -1e-5
assert vB.fun <= res['vB'][0] < -1e-4 and res['vB'][1] > -1e-10
print(f"vB: inf v = {vB.fun:.5f} Ha at r = {vB.x:.3f} bohr")

# ---- pairing model, energies in units of d
def pm(ep, eh, g, Om=0.0):
    W = np.r_[np.ones(len(ep)), -np.ones(len(eh))]
    return np.diag(W*(2*np.r_[ep, eh] - Om)) - g, W
def roots(ep, eh, g):
    M, W = pm(ep, eh, g)
    return np.linalg.eig(W[:, None]*M)
cplx = lambda ep, eh, g: abs(roots(ep, eh, g)[0].imag).max() > 1e-6
def switch(ep, eh, lo, hi):
    s = cplx(ep, eh, lo); assert s != cplx(ep, eh, hi)
    for _ in range(45):
        mid = (lo + hi)/2
        lo, hi = (mid, hi) if cplx(ep, eh, mid) == s else (lo, mid)
    return lo
F = lambda x, ep, eh: (1/(2*ep - x)).sum() + (1/(x - 2*eh)).sum()
dF = lambda x, ep, eh: (1/(2*ep - x)**2).sum() - (1/(x - 2*eh)**2).sum()
d2F = lambda x, ep, eh: (2/(2*ep - x)**3).sum() + (2/(x - 2*eh)**3).sum()

ep, eh = 0.5 + 0.25*np.arange(6), np.array([-0.5, -1.5])
Os = brentq(dF, -0.999, 0.999, args=(ep, eh), xtol=1e-15); gc = 1/F(Os, ep, eh)
gmid = brentq(lambda g: lowest(pm(ep, eh, g)[0]), 0.01, 1, xtol=1e-14)
gre = 1/F(brentq(dF, -100, -3.001, args=(ep, eh), xtol=1e-14), ep, eh)
assert abs(switch(ep, eh, 0.01, 1) - gc) < 1e-8 and abs(gmid - 1/F(0, ep, eh)) < 1e-10
assert abs(switch(ep, eh, 1, 10) - gre) < 1e-7
g = (gmid + gc)/2; w = roots(ep, eh, g)[0]; ing = np.sort(w.real[abs(w.real) < 1])
assert gmid < gc and not cplx(ep, eh, g) and len(ing) == 2
assert lowest(pm(ep, eh, g)[0]) < 0 < lowest(pm(ep, eh, g, ing.mean())[0])
assert max(lowest(pm(ep, eh, 1.2*gre, x)[0]) for x in np.linspace(-40, 40, 801)) < 0
M, W = pm(ep, eh, gc, Os); K = W[:, None]*M
s1, s2 = (np.linalg.svd(X, compute_uv=False)[::-1] for X in (K, K @ K))
assert s1[0] < 1e-11 < 1e-2 < s1[1] and s2[1] < 1e-10 < 1e-2 < s2[2]   # Jordan block
for sg in (1, -1):
    g = gc*(1 + sg*1e-4); w = roots(ep, eh, g)[0]; w = w[np.argsort(abs(w - Os))[:2]]
    pred = 2*(1/g - 1/gc)/d2F(Os, ep, eh)
    assert abs((((w[0] - w[1])/2)**2).real/pred - 1) < 2e-3
print("asym: eps_a/d =", ep.tolist(), "eps_i/d =", eh.tolist())
print(f"asym: Omega* = {Os:.5f} d, F'' = {d2F(Os,ep,eh):.4f} /d^3, g_mid = {gmid:.5f} d")
print(f"asym: g_c = {gc:.5f} d, real again above g = {gre:.4f} d")

fence = lambda n: np.arange(n) + 0.5
for n in (6, 60, 300):
    xi = fence(n)
    gn = brentq(lambda g: lowest(pm(xi, -xi, g)[0]), 0.05, 0.5, xtol=1e-13)
    lg = np.log(4*np.exp(np.euler_gamma)*n)
    assert abs(1/gn - digamma(n + .5) + digamma(.5)) < 1e-8 and abs(1/gn - lg) < 0.05/n**2 + 1e-8
    print(f"fence n = {n}: g_c = {gn:.5f} d, d/g_c = {1/gn:.5f}, ln(4e^gamma n) = {lg:.5f}")
n = 6; xi = fence(n); gc = 1/(digamma(n + .5) - digamma(.5))
assert abs(switch(xi, -xi, 0.01, 1) - gc) < 1e-8
assert all(cplx(xi, -xi, g) for g in (1, 10, 100))
w = roots(xi, -xi, -5.0)[0]
assert abs(w.imag).max() < 1e-9 and abs(w.real).min() >= 1
print(f"fence n = 6: F''(0) = {d2F(0,xi,-xi):.4f} /d^3; repulsive g = -5 d: min|w| = {abs(w).min():.4f} d")
lev = np.r_[-xi, xi]; sect = {}
for m in (n, n + 1):
    st = comb(range(2*n), m); X = np.zeros((len(st), 2*n))
    for k, s in enumerate(st):
        X[k, list(s)] = 1
    sect[m] = (X, (np.rint(X @ X.T) == m - 1).astype(float))
def exact(m, g):   # lowest seniority-zero energy of m pairs, minus the HF energy of n pairs
    X, hop = sect[m]
    e = 2*lev - g + 2*g*(lev < 0)
    return eigh(np.diag(X @ e - e[:n].sum()) - g*hop, eigvals_only=True, subset_by_index=[0, 0])[0]
dif = [ecorr(*pm(xi, -xi, g)) - exact(n, g) for g in (0.01, 0.005)]
slope = np.log2(dif[0]/dif[1]); assert abs(slope - 4) < 0.25   # next order shifts it by O(g/g_c)
print(f"fence n = 6: power of g in Ec error = {slope:.2f}")
for g in (0.10, 0.20, 0.25, 0.30, 0.40):
    w, Z = roots(xi, -xi, g); e0 = exact(n, g); add = exact(n + 1, g) - e0
    assert add > 0
    if g < gc:
        w0 = brentq(lambda x: F(x, xi, -xi) - 1/g, 0, 1 - 1e-12, xtol=1e-14)
        assert abs(w.imag).max() < 1e-9 and abs(w.real[w.real > 0].min() - w0) < 1e-9
        txt = f"w = {w0:.5f}, Ec RPA = {ecorr(*pm(xi,-xi,g)):.5f}"
    else:
        G = brentq(lambda x: (4*xi/(4*xi**2 + x**2)).sum() - 1/g, 0, 100, xtol=1e-14)
        k = np.argmax(w.imag); W = pm(xi, -xi, g)[1]
        assert (abs(w.imag) > 1e-8).sum() == 2 and abs(w[k] - 1j*G) < 1e-9
        assert abs(Z[:, k].conj() @ (W*Z[:, k])) < 1e-9
        txt = f"w = +-{G:.5f} i"
    print(f"g = {g:.2f} d: {txt}; diag: add = {add:.5f}, Ec = {e0:.5f} d")
n, g = 300, 0.5; xi = fence(n)
G = roots(xi, -xi, g)[0].imag.max(); Gc = 2*n/np.sqrt(np.expm1(2/g))
Dl = brentq(lambda x: (1/np.hypot(xi, x)).sum() - 1/g, 1e-6, 1e4, xtol=1e-12)
ratio = np.sqrt(-np.expm1(-2/g))
assert abs(G/Gc - 1) < 2e-4 and abs(G/Dl - ratio) < 2e-4   # midpoint error ~ d^2/(6 Gamma^2)
print(f"bulk n = {n}, g = {g} d: Gamma = {G:.3f} d, continuum = {Gc:.3f} d")
print(f"bulk: Delta = {Dl:.3f} d, Gamma/Delta = {G/Dl:.5f}, formula = {ratio:.5f}")
print("every check passed")
```

It prints:

```
Fock test (model units): [E(t)-E0]/t^2 = 2.51608, z+Mz = 2.51608
N, V x 50: min eig M = 17.37644, Omega+min = 16.98015, Omega-max = -28.34633, Ec = -10.508150 Ha
N, V x 10: min eig M = 4.42428, Omega+min = 4.02800, Omega-max = -6.98911, Ec = -1.671465 Ha
N, V x 1: min eig M = 1.17191, Omega+min = 0.77562, Omega-max = -1.72446, Ec = -0.053607 Ha
N: E_UHF = -54.391115 Ha, pp pairs 210, hh pairs 21
N: max hh pair = -1.12779, min pp pair = 0.33522, 2mu = -0.39628 Ha
N: min D = 0.73151, min eig V = 0.31784 Ha, |T| = 0.0453
N: Ec ppRPA = -0.053607 Ha = -1.459 eV, ladder-CCD = -0.053607 Ha
N: second order = -0.072324, UMP2 = -0.072323 Ha
N: -Omega-max = 46.92 eV
vA: min eig <pq||rs> = 2.68e-01, min eig (ia|jb) = -3.41e-02 Ha
vB: min eig <pq||rs> = -1.79e-02, min eig (ia|jb) = -3.82e-17 Ha
vB: inf v = -0.04782 Ha at r = 1.343 bohr
asym: eps_a/d = [0.5, 0.75, 1.0, 1.25, 1.5, 1.75] eps_i/d = [-0.5, -1.5]
asym: Omega* = -0.17685 d, F'' = 5.7267 /d^3, g_mid = 0.22129 d
asym: g_c = 0.22549 d, real again above g = 4.0511 d
fence n = 6: g_c = 0.26621 d, d/g_c = 3.75642, ln(4e^gamma n) = 3.75527
fence n = 60: g_c = 0.16507 d, d/g_c = 6.05787, ln(4e^gamma n) = 6.05785
fence n = 300: g_c = 0.13042 d, d/g_c = 7.66729, ln(4e^gamma n) = 7.66729
fence n = 6: F''(0) = 4.2003 /d^3; repulsive g = -5 d: min|w| = 1.3833 d
fence n = 6: power of g in Ec error = 4.05
g = 0.10 d: w = 0.86889, Ec RPA = -0.04708; diag: add = 0.90206, Ec = -0.04663 d
g = 0.20 d: w = 0.61311, Ec RPA = -0.25134; diag: add = 0.81798, Ec = -0.23089 d
g = 0.25 d: w = 0.32304, Ec RPA = -0.52667; diag: add = 0.78979, Ec = -0.40731 d
g = 0.30 d: w = +-0.49898 i; diag: add = 0.77751, Ec = -0.66563 d
g = 0.40 d: w = +-1.14905 i; diag: add = 0.80728, Ec = -1.50470 d
bulk n = 300, g = 0.5 d: Gamma = 81.957 d, continuum = 81.955 d
bulk: Delta = 82.716 d, Gamma/Delta = 0.99082, formula = 0.99080
every check passed
```
